# Hole levels of a (110) silicon channel

## Problem

A p-channel is modelled as a film with (110) faces and an assumed width $W=$ 20 nm. The envelope vanishes at both faces, and the in-plane wave vector is zero. The four-band Luttinger model is used, with assumed parameters $\gamma_1=$ 4.3, $\gamma_2=$ 0.3, $\gamma_3=$ 1.4. The spin-orbit splitting of Si is $\Delta_{so}=$ 0.044 eV (300 K, compiled value, Ioffe Institute NSM archive).

1. Find the $q^2$ coefficients for $\mathbf k=q\mathbf n$, with $\mathbf J$ quantised along any unit vector $\mathbf n$.
2. For $\mathbf n\parallel[110]$, find the masses and the lowest level of each branch.
3. Find the light-hole weight of the ground level.

## Solution

**Conventions.** Hole energy counts positive from the band edge. $J_i$ are spin-3/2 matrices in units of $\hbar$ along the cubic axes, and $m$ is the eigenvalue of $\mathbf n\cdot\mathbf J$. With $H=\frac{\hbar^2q^2}{2m_0}A$ and $\delta=\gamma_3-\gamma_2$,

$$A=\gamma_1+\tfrac52\gamma_2-2\gamma_2\sum_i n_i^2J_i^2-2\gamma_3\sum_{i<j}n_in_j(J_iJ_j+J_jJ_i).$$

Completing the square $(\mathbf n\cdot\mathbf J)^2$ gives

$$A=\gamma_1+\tfrac52\gamma_2-2\gamma_3(\mathbf n\cdot\mathbf J)^2+2\delta\sum_i n_i^2J_i^2 .$$

**Diagonal, any axis.** In the state $|m\rangle$,

$$\langle J_i^2\rangle=n_i^2m^2+\tfrac12(1-n_i^2)\left(\tfrac{15}{4}-m^2\right).$$

Let $s=n_1^2n_2^2+n_2^2n_3^2+n_3^2n_1^2$, so $\sum_i n_i^4=1-2s$. Then $\sum_i n_i^2\langle J_i^2\rangle=m^2+s(\tfrac{15}{4}-3m^2)$, and

$$A_{mm}=\gamma_1\mp2[\gamma_2+3\delta s],$$

with the upper sign for $|m|=3/2$ and the lower for $|m|=1/2$.

**Off-diagonal, any axis.** Multiplying out the spin matrices gives

$$(A-\gamma_1)^2=r^2\,\mathbb 1,\qquad r^2=4\gamma_2^2+12(\gamma_3^2-\gamma_2^2)s.$$

The diagonal element of this identity yields

$$\sum_{m'\ne m}|A_{mm'}|^2=r^2-4[\gamma_2+3\delta s]^2=12\,\delta^2s(1-3s).$$

For $\delta\neq0$ the coupling vanishes only at $s=0$ (⟨001⟩) and $s=1/3$ (⟨111⟩).

**Axis [110].** Here $s=1/4$. Take $x'\parallel[001]$, $y'\parallel[1\bar10]$, $z'\parallel[110]$. Since $J_1^2+J_2^2=\tfrac{15}{4}-J_{x'}^2$ and $\langle\tfrac32|J_{x'}^2|{-\tfrac12}\rangle=\tfrac{\sqrt3}{2}$, the block in $\{|\tfrac32\rangle,|{-\tfrac12}\rangle\}$ is

$$\begin{pmatrix}\gamma_1-d&-o\\-o&\gamma_1+d\end{pmatrix},\quad d=\frac{\gamma_2+3\gamma_3}{2},\quad o=\frac{\sqrt3}{2}(\gamma_3-\gamma_2).$$

The block in $\{|{-\tfrac32}\rangle,|\tfrac12\rangle\}$ is the same. The eigenvalues are $\gamma_1\mp r$ with $r=\sqrt{d^2+o^2}=\sqrt{\gamma_2^2+3\gamma_3^2}$.

Numbers: $d=$ 2.25, $o=$ 0.953, $r=$ 2.44. The masses $m_0/(\gamma_1\mp r)$ are 0.539 $m_0$ and 0.148 $m_0$.

**Levels.** $A$ does not depend on position, so its eigenvectors multiply $\sin(\pi z'/W)$:

$$E_\mp=E_0(\gamma_1\mp r),\qquad E_0=\frac{\hbar^2\pi^2}{2m_0W^2}=\text{0.940 meV}.$$

- Heavy branch: $E_-=$ 1.75 meV.
- Light branch: $E_+=$ 6.34 meV.

Dropping $o$ would give a ground level of $E_0(\gamma_1-d)=$ 1.93 meV, which is too high because $r>d$.

The four-band model is the limit $E/\Delta_{so}\to0$; here $E_+/\Delta_{so}=$ 0.144.

**Light-hole weight.** For the lower eigenvector, $-d\,(1-w)+d\,w-2o\sqrt{w(1-w)}=-r$, with

$$w=\frac12\left(1-\frac dr\right)=\text{3.96 \%}.$$

The ground level of the (110) film is therefore mixed even at zero in-plane wave vector.